**Largest coverage difference between two adsorbing surfaces**

For irreversible first-order adsorption on two initially bare surfaces, the coverage difference |θ1 − θ2| is largest at t* = ln(k1/k2)/(k1 − k2). Here θ is the filled fraction of a surface's own sites, and k1 and k2 are unequal, positive rate constants. The program integrates the rate equations numerically, locates the maxima and asserts that their times and heights agree with the derived formulas for several pairs of rates. It also asserts the molecular flux against a quadrature over velocities, the curvature at the maximum against finite differences, and the steady fall of the selectivity ratio on a time grid. Further assertions cover a slow pressure rise, equal desorption rates, defect sites, unequal site densities and two-site kinetics. For the example with rough trimethylaluminium parameters, the output shows an optimum at 0.978 s with a coverage difference of 0.945. Two-site kinetics with randomly distributed empty sites, where the rate is k(1 − θ)², moves the optimum to 2.10 s, and a tenfold larger sticking probability on the non-growth surface moves it to 0.54 s.

## Numerical verification

```python
"""
Result under test: two initially bare surfaces adsorb irreversibly with
d(theta)/dt = k (1 - theta). The coverage difference |theta1 - theta2| is
largest at t_opt = ln(k1/k2)/(k1 - k2), with k1, k2 > 0 and k1 != k2.
theta: filled fraction of a surface's own sites; k: rate constant (1/s);
s: initial sticking probability; N: site density; J: molecular flux.
The maxima are located on numerically integrated rate equations and
compared with the closed formulas.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq


def optimum_time(k1, k2):
    return np.log(k1 / k2) / (k1 - k2)


def peak_height(k1, k2):
    r = max(k1, k2) / min(k1, k2)
    return (r - 1) * r ** (-r / (r - 1))


def integrate(rhs, start, t0, t1):
    return solve_ivp(rhs, (t0, t1), start, method="DOP853",
                     rtol=1e-11, atol=1e-13, dense_output=True)


def find_peak(rhs, n_states, signal, t_end):
    """Largest value of signal(state) on a fine grid, refined by a parabola."""
    sol = integrate(rhs, np.zeros(n_states), 0.0, t_end)
    t = np.linspace(0.0, t_end, 40001)
    y = signal(sol.sol(t))
    i = int(np.argmax(y))
    assert 0 < i < len(t) - 1
    a, b, c = y[i - 1], y[i], y[i + 1]
    shift = 0.5 * (a - c) / (a - 2 * b + c)
    return t[i] + shift * (t[1] - t[0]), b - 0.25 * (a - c) * shift


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


def difference(y):
    return y[0] - y[1]


# --- main result for several pairs of rates, in either order ---
for ka, kb in [(4.0, 1.0), (1.0, 3.0), (2.0, 1.6), (50.0, 0.5)]:
    pair = np.array([ka, kb])
    t_num, d_num = find_peak(lambda t, y: pair * (1 - y), 2,
                             lambda y: np.abs(y[0] - y[1]), 3 / min(ka, kb))
    assert close(t_num, optimum_time(ka, kb), 1e-3)
    assert close(d_num, peak_height(ka, kb), 1e-6)

# --- limit of equal rates ---
x, k = sp.symbols("x k", positive=True)
assert sp.simplify(sp.limit(sp.log(1 + x) / (k * x), x, 0) - 1 / k) == 0

# --- example inputs: rough typical values ---
p_mtorr, temp = 1.0, 473.0
molar_mass = 72.09                      # g/mol, trimethylaluminium monomer
s1, s2 = 1e-2, 1e-4
sites_nm2 = 4.0
pressure = p_mtorr * 1e-3 * const.torr
mass = molar_mass * 1e-3 / const.N_A
kT = const.k * temp
flux = pressure / np.sqrt(2 * np.pi * mass * kT)

# flux from the definition: average over velocities towards the surface
density = pressure / kT
v_scale = np.sqrt(kT / mass)
mean_v = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert close(density * v_scale * mean_v, flux, 1e-8)

flux_nm2 = flux * 1e-18
k1, k2 = s1 * flux_nm2 / sites_nm2, s2 * flux_nm2 / sites_nm2
rates = np.array([k1, k2])
t_opt, d_max = optimum_time(k1, k2), peak_height(k1, k2)
t_end = 3 / k2
t_num, d_num = find_peak(lambda t, y: rates * (1 - y), 2, difference, t_end)
assert close(t_num, t_opt, 1e-3) and close(d_num, d_max, 1e-6)

sol = integrate(lambda t, y: rates * (1 - y), np.zeros(2), 0.0, t_end)
th1, th2 = sol.sol(t_opt)
assert close(th1, 1 - np.exp(-k1 * t_opt), 1e-7)
assert close(th2, 1 - np.exp(-k2 * t_opt), 1e-6)


def diff_at(t):
    return np.exp(-k2 * t) - np.exp(-k1 * t)


# curvature at the top by finite differences
h = 1e-3 * t_opt
curv_num = (diff_at(t_opt + h) - 2 * diff_at(t_opt) + diff_at(t_opt - h)) / h**2
curvature = -k2 * (k1 - k2) * np.exp(-k2 * t_opt)
assert close(curv_num, curvature, 1e-4)

# selectivity ratio falls steadily from its value at vanishing exposure
grid = np.linspace(0.001, 5.0, 500) * t_opt
c1, c2 = sol.sol(grid)
ratio = (c1 - c2) / (c1 + c2)
s_start = (k1 - k2) / (k1 + k2)
assert np.all(np.diff(ratio) < 0) and close(ratio[0], s_start, 1e-3)
s_opt = (th1 - th2) / (th1 + th2)

# time window in which the difference stays within 1 % of its maximum
t_low = brentq(lambda t: diff_at(t) - 0.99 * d_max, 1e-6 * t_opt, t_opt)
t_high = brentq(lambda t: diff_at(t) - 0.99 * d_max, t_opt, t_end)

# --- slow pressure rise, then closing the valve at t_opt ---
tau = 0.1
t_ramp, d_ramp = find_peak(
    lambda t, y: rates * (1 - np.exp(-t / tau)) * (1 - y), 2, difference, t_end)
t_equiv = brentq(lambda t: t - tau * (1 - np.exp(-t / tau)) - t_opt,
                 t_opt, t_opt + 2 * tau)
assert close(t_ramp, t_equiv, 1e-3) and close(d_ramp, d_max, 1e-6)
rise = integrate(lambda t, y: rates * (1 - np.exp(-t / tau)) * (1 - y),
                 np.zeros(2), 0.0, t_opt)
p_close = 1 - np.exp(-t_opt / tau)
tail = integrate(lambda t, y: rates * p_close * np.exp(-t / tau) * (1 - y),
                 rise.y[:, -1], 0.0, 40 * tau)
d_pulse = difference(tail.y[:, -1])
assert close(d_pulse, d_max, 1e-7)

# --- gas taken up by the coupon, relative to the gas in the chamber ---
area_cm2, volume_l = 1.0, 10.0
depletion = (sites_nm2 * 1e18 * area_cm2 * 1e-4) / (density * volume_l * 1e-3)

# --- desorption at the same rate from both surfaces ---
barrier_ev, attempt = 1.5, 1e13
k_des = attempt * np.exp(-barrier_ev * const.e / kT)
t_des, d_des = find_peak(lambda t, y: rates * (1 - y) - k_des * y, 2,
                         difference, t_end)
assert close(t_des, t_opt, 1e-3) and d_des < d_max
# a much faster common desorption still leaves the time unchanged
t_fast, d_fast = find_peak(lambda t, y: rates * (1 - y) - 0.5 * y, 2,
                           difference, t_end)
assert close(t_fast, t_opt, 1e-3) and d_fast < d_des

# --- fast defect sites on the non-growth surface ---
f_def = 0.02
three = np.array([k1, k2, k1])
t_def, d_def = find_peak(
    lambda t, y: three * (1 - y), 3,
    lambda y: y[0] - (1 - f_def) * y[1] - f_def * y[2], t_end)
assert close(t_def, t_opt, 1e-3) and close(d_def, (1 - f_def) * d_max, 1e-6)

# --- unequal site densities: difference of adsorbed amounts per area ---
sites2_nm2 = 2.0
k2_b = s2 * flux_nm2 / sites2_nm2
rates_b = np.array([k1, k2_b])
t_amount, amount = find_peak(
    lambda t, y: rates_b * (1 - y), 2,
    lambda y: sites_nm2 * y[0] - sites2_nm2 * y[1], t_end)
t_formula = np.log(sites_nm2 * k1 / (sites2_nm2 * k2_b)) / (k1 - k2_b)
assert close(t_amount, t_formula, 1e-3)
t_cov_b = optimum_time(k1, k2_b)

# --- tenfold larger sticking on the non-growth surface ---
rates_c = np.array([k1, 10 * k2])
t_stick, d_stick = find_peak(lambda t, y: rates_c * (1 - y), 2,
                             difference, t_end)
assert close(t_stick, optimum_time(k1, 10 * k2), 1e-3)

# --- adsorption that needs two empty sites, if these stay random ---
t_two, d_two = find_peak(lambda t, y: rates * (1 - y) ** 2, 2,
                         difference, t_end)
root_r = np.sqrt(k1 / k2)
assert close(t_two, 1 / np.sqrt(k1 * k2), 1e-3)
assert close(d_two, (root_r - 1) / (root_r + 1), 1e-6)

print(f"pressure: {p_mtorr:.1f} mTorr")
print(f"temperature: {temp:.0f} K")
print(f"molar mass: {molar_mass:.2f} g/mol")
print(f"sticking, growth surface: {s1:.4f}")
print(f"sticking, non-growth surface: {s2:.4f}")
print(f"site density, both: {sites_nm2:.1f} per nm2")
print(f"flux J: {flux_nm2:.0f} per nm2 per s")
print(f"k1: {k1:.3f} 1/s")
print(f"k2: {k2:.5f} 1/s")
print(f"rate ratio r: {k1 / k2:.1f}")
print(f"ln r: {np.log(k1 / k2):.4f}")
print(f"optimum time, formula: {t_opt:.4f} s")
print(f"optimum time, integrated rates: {t_num:.4f} s")
print(f"optimum dose: {p_mtorr * t_opt:.3f} mTorr s")
print(f"theta1 at optimum: {th1:.4f}")
print(f"theta2 at optimum: {th2:.4f}")
print(f"largest difference, formula: {d_max:.4f}")
print(f"largest difference, integrated rates: {d_num:.4f}")
print(f"curvature at optimum: {curvature:.4f} 1/s2")
print(f"selectivity S at zero exposure: {s_start:.4f}")
print(f"selectivity S at optimum: {s_opt:.4f}")
print(f"1 % window, start: {t_low:.3f} s")
print(f"1 % window, end: {t_high:.3f} s")
print(f"difference at half the optimum time: {diff_at(t_opt / 2):.4f}")
print(f"difference at twice the optimum time: {diff_at(2 * t_opt):.4f}")
print(f"pressure rise and decay time: {tau:.2f} s")
print(f"peak time with slow rise, valve open: {t_ramp:.4f} s")
print(f"final difference, valve closed at optimum: {d_pulse:.4f}")
print(f"coupon area: {area_cm2:.1f} cm2")
print(f"chamber volume: {volume_l:.1f} litre")
print(f"gas depletion by a full coupon: {100 * depletion:.2f} %")
print(f"desorption barrier: {barrier_ev:.1f} eV")
print(f"desorption attempt rate: {attempt:.0e} 1/s")
print(f"desorption rate: {k_des:.2e} 1/s")
print(f"largest difference with desorption: {d_des:.4f}")
print(f"defect fraction: {100 * f_def:.0f} %")
print(f"largest difference with defects: {d_def:.4f}")
print(f"altered site density, non-growth: {sites2_nm2:.1f} per nm2")
print(f"altered k2 for that density: {k2_b:.5f} 1/s")
print(f"its optimum time for coverage: {t_cov_b:.4f} s")
print(f"its optimum time for amount: {t_amount:.4f} s")
print(f"its largest amount difference: {amount:.3f} per nm2")
print(f"tenfold s2, optimum time: {t_stick:.4f} s")
print(f"tenfold s2, largest difference: {d_stick:.4f}")
print(f"two-site kinetics, optimum time: {t_two:.3f} s")
print(f"two-site kinetics, largest difference: {d_two:.4f}")
print("every check passed")
```

Printed output:

```
pressure: 1.0 mTorr
temperature: 473 K
molar mass: 72.09 g/mol
sticking, growth surface: 0.0100
sticking, non-growth surface: 0.0001
site density, both: 4.0 per nm2
flux J: 1902 per nm2 per s
k1: 4.756 1/s
k2: 0.04756 1/s
rate ratio r: 100.0
ln r: 4.6052
optimum time, formula: 0.9781 s
optimum time, integrated rates: 0.9781 s
optimum dose: 0.978 mTorr s
theta1 at optimum: 0.9905
theta2 at optimum: 0.0455
largest difference, formula: 0.9450
largest difference, integrated rates: 0.9450
curvature at optimum: -0.2137 1/s2
selectivity S at zero exposure: 0.9802
selectivity S at optimum: 0.9122
1 % window, start: 0.737 s
1 % window, end: 1.367 s
difference at half the optimum time: 0.8793
difference at twice the optimum time: 0.9111
pressure rise and decay time: 0.10 s
peak time with slow rise, valve open: 1.0781 s
final difference, valve closed at optimum: 0.9450
coupon area: 1.0 cm2
chamber volume: 10.0 litre
gas depletion by a full coupon: 0.20 %
desorption barrier: 1.5 eV
desorption attempt rate: 1e+13 1/s
desorption rate: 1.04e-03 1/s
largest difference with desorption: 0.9448
defect fraction: 2 %
largest difference with defects: 0.9261
altered site density, non-growth: 2.0 per nm2
altered k2 for that density: 0.09511 1/s
its optimum time for coverage: 0.8394 s
its optimum time for amount: 0.9881 s
its largest amount difference: 3.784 per nm2
tenfold s2, optimum time: 0.5380 s
tenfold s2, largest difference: 0.6968
two-site kinetics, optimum time: 2.103 s
two-site kinetics, largest difference: 0.8182
every check passed
```
